# Self-force of a charge sheet where a contact mesh meets a channel mesh

## Problem

A one-dimensional Monte Carlo model of an InGaAs contact and channel represents the electrons by charge sheets normal to $x$. The $x$ axis points from the contact into the channel. The contact mesh has cells of width $h_c$ = 5 nm, the channel mesh has cells of width $h_f$ = 1 nm, and the two meshes share one node, called the joint. At least two cells of each width adjoin the joint.

The other data are:

| Quantity | Value |
|---|---|
| Electrons per area in one sheet, $n_s$ | 5 × 10¹¹ cm$^{-2}$ |
| Relative permittivity, assumed and uniform, $\varepsilon_r$ | 14 |
| Temperature, $T$ | 300 K |
| Electron density in the contact, $N$ | 10¹⁹ cm$^{-3}$ |
| Magnitude of the applied field, $E_a$ | 20 kV/cm |
| Permitted ratio of self-field to applied field, $\tau$ | 5 % |

The program treats a sheet as follows.

- **Charge assignment.** A sheet at fraction $w$ of a cell, counted from the cell's left node, gives the share $1-w$ of its charge to the left node and $w$ to the right node.
- **Poisson equation.** The field in each cell is the potential difference of its two nodes divided by the cell width. Across each node the field rises by the node's charge per area divided by $\varepsilon=\varepsilon_r\varepsilon_0$.
- **Boundaries.** They are open and symmetric: a sheet's own fields to the far left and far right are equal in size and opposite in sign.
- **Node field.** With node positions $x_i$ and potentials $\phi_i$,
$$E_i=\frac{\phi_{i-1}-\phi_{i+1}}{x_{i+1}-x_{i-1}} .$$
- **Force.** The field at the sheet is interpolated from the two node fields with the weights $1-w$ and $w$.

Find:

1. the force per area that a sheet exerts on itself in a cell of width $h$ whose left and right neighbours have widths $h_L$ and $h_R$;
2. the self-field in the two cells that meet at the joint, in particular at $w$ = 0.8 in the last contact cell, and its largest value;
3. the energy per electron that the self-force takes from a sheet crossing from the contact into the channel;
4. the largest $n_s$ that keeps the self-field within the permitted ratio, and the number of sheets per contact cell that this requires;
5. a node field that removes the self-force on the same mesh.

## Solution

### 1. Self-force in a cell with unequal neighbours

Let the sheet carry the charge per area $s$, of either sign. The Poisson equation is linear, so the field due to this sheet can be computed alone and added to the fields of all other charges.

Call the sheet's own fields in the left neighbour, in its own cell and in the right neighbour $E_L$, $E_M$ and $E_R$. The two nodes together carry the charge $s$, so $E_R-E_L=s/\varepsilon$. The symmetric boundaries require $E_L=-E_R$. Hence

$$E_L=-\frac{s}{2\varepsilon},\qquad E_R=+\frac{s}{2\varepsilon}.$$

The left node carries $(1-w)s$, which raises the field from $E_L$ to

$$E_M=-\frac{s}{2\varepsilon}+\frac{(1-w)s}{\varepsilon}=\frac{s}{2\varepsilon}(1-2w).$$

The potential difference in a node field is the sum of the drops over the two adjacent cells. The node field is therefore the average of the two cell fields, weighted by the cell widths. With

$$a=\frac{h}{h+h_L},\qquad b=\frac{h}{h+h_R},$$

the fields at the left node (0) and the right node (1) are

$$E_0=(1-a)E_L+aE_M=\frac{s}{2\varepsilon}\left[-1+2a(1-w)\right],$$

$$E_1=bE_M+(1-b)E_R=\frac{s}{2\varepsilon}\left[1-2bw\right].$$

The force per area is $f=s\left[(1-w)E_0+wE_1\right]$. Inserting the node fields gives

$$\boxed{\,f=\frac{s^2}{2\varepsilon}\,G(w),\qquad G(w)=2w-1+2a(1-w)^2-2bw^2\,}$$

The factor $s^2/\varepsilon$ has the unit (C/m²)²/(C V⁻¹ m⁻¹) = C V/m³ = N/m², a force per area, and $G$ is a pure number. Because $s$ enters squared, the direction of the force does not depend on the sign of the charge.

On a uniform mesh $a=b=1/2$, and $G=2w-1+(1-w)^2-w^2=0$ at every $w$. The self-force thus comes from the unequal cell widths.

### 2. The two cells at the joint

Define the mesh contrast

$$r=\frac{h_c-h_f}{h_c+h_f}.$$

For the given widths, $r$ = (5 nm − 1 nm)/(5 nm + 1 nm) = 0.667.

**Last contact cell.** Here $h=h_L=h_c$ and $h_R=h_f$, so $a=1/2$ and $b=h_c/(h_c+h_f)$. The terms without $b$ add up to $w^2$, and

$$G=(1-2b)\,w^2=-r\,w^2 .$$

**First channel cell.** Here $h=h_R=h_f$ and $h_L=h_c$, so $b=1/2$ and $a=h_f/(h_c+h_f)$. The terms without $a$ add up to $-(1-w)^2$, and

$$G=-(1-2a)(1-w)^2=-r\,(1-w)^2 .$$

In any cell whose two neighbours both have its own width, $G$ is zero. Since $h_c>h_f$, the force in both joint cells points towards $-x$: it pushes the sheet into the coarse contact mesh.

For the electron sheet $s=-qn_s$, where $q$ is the positive elementary charge. The size of the charge per area is $qn_s$ = 8.01 × 10⁻⁴ C/m², and the permittivity is $\varepsilon$ = 1.24 × 10⁻¹⁰ C V⁻¹ m⁻¹. The field scale follows as

$$E_s=\frac{qn_s}{2\varepsilon},$$

which is 32.3 kV/cm.

At $w$ = 0.8 in the last contact cell, $G=-rw^2$ = −0.427. The self-field has the size $|G|E_s$ = 13.8 kV/cm. The force per area is

$$f=-qn_s\,|G|\,E_s,$$

which is −1100 N/m². The interpolated self-field itself points towards $+x$, because the electrons are negative.

The size of the self-field in both cells is:

| $w$ | Last contact cell, kV/cm | First channel cell, kV/cm |
|---|---|---|
| 0 | 0 | 21.5 |
| 1/4 | 1.35 | 12.1 |
| 1/2 | 5.39 | 5.39 |
| 3/4 | 12.1 | 1.35 |
| 1 | 21.5 | 0 |

The size grows as $w^2$ up to the joint and falls as $(1-w)^2$ beyond it. Its maximum lies at the joint:

$$E_{\max}=rE_s=\frac{qn_s}{2\varepsilon}\,\frac{h_c-h_f}{h_c+h_f}.$$

This is 21.5 kV/cm. The value can be read directly from the node field. With the whole sheet on the joint node, the adjacent cell fields are equal and opposite, but the wider cell has the larger weight in their average.

### 3. Energy taken in crossing the joint

The position in a cell of width $h$ changes by $\mathrm{d}x=h\,\mathrm{d}w$. In the limit of short time steps, the work of the self-force per area on the way from the contact into the channel is

$$\int f\,\mathrm{d}x=-\frac{s^2}{2\varepsilon}\,r\left[h_c\int_0^1w^2\,\mathrm{d}w+h_f\int_0^1(1-w)^2\,\mathrm{d}w\right].$$

Each integral equals $1/3$, so the bracket is $(h_c+h_f)/3$. Its product with $r$ is $(h_c-h_f)/3$, and

$$\int f\,\mathrm{d}x=-\frac{s^2(h_c-h_f)}{6\varepsilon}.$$

Division by $n_s$, with $s^2=q^2n_s^2$, gives the energy taken from each electron:

$$\Delta U=\frac{q^2n_s(h_c-h_f)}{6\varepsilon}.$$

With $h_c-h_f$ = 4 nm this is $\Delta U$ = 4.31 meV. At 300 K the thermal energy $k_BT$ is 25.9 meV, so $\Delta U/(k_BT)$ = 0.167. A sheet that crosses in the opposite direction gains the same energy. The self-force therefore acts as a potential step of height $\Delta U$ per electron, with the channel on the high side.

The step depends on the difference of the two widths, whereas the largest self-field depends on their ratio. Scaling both widths by the same factor scales $\Delta U$ by that factor and leaves $E_{\max}$ unchanged at fixed $n_s$.

### 4. Sheet density that meets the field limit

The requirement is $E_{\max}\le\tau E_a$. The permitted self-field is 5 % of 20 kV/cm, or 1 kV/cm. Solving $rqn_s/(2\varepsilon)\le\tau E_a$ for the sheet density gives

$$n_s\le n_{\max}=\frac{2\varepsilon\,\tau E_a}{q\,r}.$$

The units are (C V⁻¹ m⁻¹)(V/m)/C = m⁻², as required. The result is $n_{\max}$ = 2.32 × 10¹⁰ cm$^{-2}$. The original sheet density exceeds this limit by the factor 21.5.

A contact cell contains $Nh_c$ = 5.00 × 10¹² cm$^{-2}$ electrons per area. With the original $n_s$ these are represented by 10 sheets. The limit requires

$$M\ge\frac{Nh_c}{n_{\max}},$$

where the right-hand side is 215.4. The smallest whole number of equal sheets that meets it is 216 per contact cell.

### 5. A node field without self-force

Replace the width-weighted average by the plain mean of the two adjacent cell fields:

$$\bar E_i=\frac12\left(\frac{\phi_{i-1}-\phi_i}{x_i-x_{i-1}}+\frac{\phi_i-\phi_{i+1}}{x_{i+1}-x_i}\right).$$

The charge assignment and the interpolation weights stay as they were. The sheet's own fields at its two nodes become

$$\bar E_0=\frac{E_L+E_M}{2}=-\frac{s}{2\varepsilon}\,w,\qquad \bar E_1=\frac{E_M+E_R}{2}=\frac{s}{2\varepsilon}\,(1-w).$$

Their weighted sum is

$$(1-w)\bar E_0+w\bar E_1=\frac{s}{2\varepsilon}\left[-w(1-w)+w(1-w)\right]=0 .$$

No cell width occurs in this result, so the self-force vanishes for every $h_L$, $h$ and $h_R$. For the original sheet at $w$ = 0.8 in the last contact cell, the two contributions each have the size $w(1-w)E_s$ = 5.17 kV/cm and cancel. A uniform applied field has the same value in all cells, so the plain mean returns it unchanged.

## Results

| Quantity | Formula | Value |
|---|---|---|
| Self-field at $w$ = 0.8, last contact cell | $rw^2\,qn_s/(2\varepsilon)$ | 13.8 kV/cm |
| Largest self-field, at the joint | $r\,qn_s/(2\varepsilon)$ | 21.5 kV/cm |
| Energy step per electron | $q^2n_s(h_c-h_f)/(6\varepsilon)$ | 4.31 meV |
| Largest permitted sheet density | $2\varepsilon\tau E_a/(qr)$ | 2.32 × 10¹⁰ cm$^{-2}$ |
| Self-force with the plain mean of cell fields | | 0 |

The numerical values belong to the model with the assumed permittivity. The formulas hold for linear charge assignment and interpolation, uniform permittivity and open symmetric boundaries.